What mean waiting times keep and lose in kinetic Monte Carlo

Q: My kinetic Monte Carlo code for vapour growth chooses each event at random, but then advances the clock by the mean waiting time, with no random number for the time itself. The growth rates look sensible. The times at which successive atomic rows finish, however, show no scatter at all. Is the clock wrong?

A: It depends on what you read from it, so let us first fix what the correct clock does. Take a finite set of states, with a constant rate k_ij for the jump from i to j. "Constant" means that the rates do not change while the system waits in i. Define

k_i = Σ_j k_ij,  τ_i = 1/k_i,  P_ij = k_ij/k_i.

Only rates and times enter, so the equations read the same in atomic units as in any others.

Each possible event has its own independent exponential clock, and the first to ring wins. The chance that none has rung by time t is the product of the factors exp(−k_ij t), which is exp(−k_i t). The probability density for leaving at time t towards j is therefore

k_ij exp(−k_i t) = P_ij × k_i exp(−k_i t).

The right side is a product: one factor holds the destination, the other the time. The length of the wait thus says nothing about which event ends it. Your code draws the first factor correctly. It replaces a draw w from the second by its mean. The moments of that draw are

E w = ∫₀^∞ t k_i exp(−k_i t) dt = τ_i,
E w² = ∫₀^∞ t² k_i exp(−k_i t) dt = 2τ_i²,
Var w = 2τ_i² − τ_i² = τ_i².

The standard deviation of a single wait is as large as its mean, and your clock sets it to zero.

Q: Then why do my averages come out right? I would expect such a large change to spoil everything.

A: A long-run average contains many waits in every state, and their scatter averages out. Suppose that every state can be reached from every other. After n jumps, let N_i be the number of visits to i. For a finite chain of this kind N_i/n tends to a fixed fraction π_i, which obeys

π_j = Σ_i π_i P_ij,  Σ_i π_i = 1.

Both clocks share these fractions, because both choose destinations in the same way. Under your clock the total time spent in i is N_i τ_i. Under the true clock it is a sum of N_i independent waits of mean τ_i, and by the law of large numbers this sum divided by N_i tends to τ_i. Both clocks therefore give the same long-run share of time in i:

p_i = π_i τ_i / C,  C = Σ_j π_j τ_j.

The unfinished last wait does not matter, since one wait divided by the total time tends to zero.

These shares are also the stationary solution of the master equation. Since p_i k_i = π_i/C, the flow into j is

Σ_i p_i k_ij = Σ_i π_i P_ij / C = π_j/C = p_j k_j,

which equals the flow out of j. Event rates agree as well: n jumps contain about nπ_i P_ij events of type i→j and take a time of about nC, so the rate is π_i P_ij/C = p_i k_ij.

Q: Can you show me this with numbers?

A: Take three states with the rates 0→1: 2, 0→2: 1, 1→0: 1, 1→2: 3, 2→0: 4 and 2→1: 1, in any inverse time unit. The mean waits are 1/3, 1/4 and 1/5. The visit fractions are in the ratio 51 : 44 : 50. For state 0, for instance, the arrivals are 44/4 + 50 × 4/5 = 11 + 40 = 51, as required. Multiplying by the waits gives time shares in the ratio 17 : 11 : 10, so

p_0 = 17/38 = 0.4474.

A simulation of 20 000 copies, each making 400 jumps from state 0, gave 0.4481 with the true clock and 0.4484 with the mean clock. The common starting state by itself raises the expected share by about 0.001, an effect that fades as the runs get longer. The rest is sampling noise.

Q: My row times are not long-run averages, though. Each is the time to reach a finished row for the first time. What happens to those?

A: Let the process start in a given state and end in an absorbing one, which it is certain to reach. Call the passage time T under the true clock and S under the mean clock, and follow the same path with both. Then

S = Σ_visits τ,  T = Σ_visits w,

where each w is an exponential wait of mean τ for the state visited. Because waits do not depend on destinations, knowing the whole path leaves them independent, with their means and variances unchanged:

E[T | path] = S,  Var[T | path] = Σ_visits τ².

Averaging the first relation over paths gives

E T = E S = Σ_i n_i τ_i,

where n_i is the expected number of visits to i before absorption. The mean passage time survives.

For the variance, write T = S + D, with D = T − S. Given the path, D has mean zero. Its covariance with S therefore vanishes:

Cov(S, D) = E[S D] = E[S × E(D | path)] = 0.

The variance of D is the path average of Σ_visits τ², which is Σ_i n_i τ_i². Hence

Var T = Var S + Σ_i n_i τ_i².

The last term is positive, since the starting state is visited at least once and has a positive mean wait. The mean clock keeps the scatter that comes from having different paths and loses the scatter of the waits along each path.

Q: How would I calculate the two variances without running a simulation?

A: Condition on the first jump. Let m_i be the mean passage time from i, and let a_i = E T² and b_i = E S² for a start in i. All three are zero in the absorbing state. The means obey

m_i = τ_i + Σ_j P_ij m_j.

For the true clock, T is a wait w plus the passage time from j. Squaring and averaging, with E w² = 2τ_i², gives

a_i = 2τ_i² + 2τ_i Σ_j P_ij m_j + Σ_j P_ij a_j.

Replace Σ_j P_ij m_j by m_i − τ_i:

a_i = 2τ_i m_i + Σ_j P_ij a_j.

For the mean clock the first term is τ_i² instead of 2τ_i², so

b_i = 2τ_i m_i − τ_i² + Σ_j P_ij b_j.

These are small linear systems. Subtracting them gives

a_i − b_i = τ_i² + Σ_j P_ij (a_j − b_j).

Each visit to a state adds its τ² once, so the solution is Σ_i n_i τ_i² again.

As a test, take the three-state network above and add exits to an absorbing state, with rate 0.5 from state 1 and 1 from state 2. Starting in state 0, the mean passage time is 2.794. The formulas give variances of 6.876 for the true clock and 6.133 for the mean clock, and a loss of 0.7435. In 300 000 simulated passages the variances were 6.897 and 6.154. Here the mean clock misses about 11% of the true variance.

Q: That is a modest error. Why is my own scatter exactly zero?

A: Zero scatter under the mean clock means that every path your rows take has the same sum of mean waits. The simplest case is a row with only one path. Suppose that state 1 leads only to 2, state 2 only to 3, and so on through M waits. Each state is visited once, and

S = τ_1 + τ_2 + … + τ_M

is the same number in every run. Therefore

Var S = 0,  Var T = τ_1² + τ_2² + … + τ_M².

Nothing physical has become regular. The waits were the sole source of randomness in this chain, and the clock has removed them.

Q: If the chain has many steps, does the loss at least become harmless?

A: It becomes small beside the squared mean if no single wait is a large part of the total. Let τ_max be the longest mean wait. Then Σ_i n_i τ_i² ≤ τ_max Σ_i n_i τ_i = τ_max E T, so the lost variance divided by (E T)² is at most τ_max/E T. On a one-way chain the mean clock still loses all of the variance, but the true spread is then small compared with the mean.

There is also a lower limit. Let J = Σ_i n_i be the expected number of jumps and τ̄ = E T/J the average wait per jump. A sum of squares cannot be negative, so

0 ≤ Σ_i n_i (τ_i − τ̄)² = Σ_i n_i τ_i² − 2τ̄ E T + J τ̄² = Σ_i n_i τ_i² − (E T)²/J.

The lost variance is thus at least (E T)²/J. For a one-way chain J = M, and the true relative spread, meaning the standard deviation divided by the mean, is at least 1/√M. Equality holds when all the waits are equal. Twenty equal steps give 1/√20 = 0.22.

If one wait is much longer than all the others together, the relative spread approaches 1, however many short steps follow. The number of steps alone does not tell you that the error is small.

Q: Is there an opposite case, in which the mean clock gets the scatter nearly right?

A: Yes: a process that repeats a loop many times before it escapes. Let A lead to B, and let B return to A with probability q or escape with probability 1 − q. Call the mean waits τ_A and τ_B and the number of rounds R. After the first round there is a fresh start with probability q, so

E R = 1 + q E R, hence E R = 1/(1 − q),
E R² = 1 + 2q E R + q E R², hence E R² = (1 + q)/(1 − q)².

Subtracting (E R)² leaves Var R = q/(1 − q)². The mean clock gives S = R(τ_A + τ_B), so

Var S = (τ_A + τ_B)² q/(1 − q)²,
lost variance = (τ_A² + τ_B²)/(1 − q).

Their ratio is

lost/Var S = [(τ_A² + τ_B²)/(τ_A + τ_B)²] × (1 − q)/q ≤ (1 − q)/q.

As q approaches 1 the relative loss vanishes. An adatom that hops back and forth many times before a rare event is of this type: the random number of hops supplies the scatter. At q = 0 the loop becomes a one-way chain, and all of the variance is lost.

Q: Let us take my case. I grow MoS2 near 1000 K. What would a row look like?

A: Consider an edge segment of fixed length with 20 sites. A new row starts at one end over a barrier of 2.2 eV. A kink then fills the other 19 sites one by one over a barrier of 1.8 eV. These barriers and the prefactor of 10¹³ s⁻¹ are round model values, not measurements. With k_B T = 0.08617 eV, the rates are

start: 10¹³ exp(−2.2/0.08617) s⁻¹ ≈ 82 s⁻¹, mean wait 12.23 ms,
kink: 10¹³ exp(−1.8/0.08617) s⁻¹ ≈ 8500 s⁻¹, mean wait 0.1179 ms.

For the whole row,

E T = 12.23 + 19 × 0.1179 = 14.47 ms,
Var T = 12.23² + 19 × 0.1179² ≈ 149.9 ms².

The standard deviation is 12.2 ms, or 85% of the mean. The mean clock gives 14.5 ms for every row, with zero spread. The row has 20 steps, but its start carries 99.8% of the variance, so the value of 0.22 for equal steps is no guide here.

The tail matters too. The chance that a row takes more than twice the mean, 28.9 ms, is 0.11. You can see why by treating the filling time as fixed at 2.24 ms. The start must then take longer than 26.7 ms, which has the probability exp(−26.7/12.23) = 0.11. The mean clock gives zero.

Q: Does this scatter matter once many rows have grown?

A: The growth speed is unaffected. With a rough lattice spacing of 0.32 nm, a row is 0.32 × √3/2 = 0.277 nm high, and either clock gives 0.277 nm/14.47 ms ≈ 19 nm/s, or 190 angstrom/s. The position of the edge is another matter.

Write μ = E T and σ² = Var T. The time for n independent rows is nμ + σ√n Z, where Z has mean zero and variance 1. Set this equal to a long time t and solve for n, using √n ≈ √(t/μ) in the small term:

n ≈ t/μ − (σ/μ) √(t/μ) Z,
Var n ≈ σ² t/μ³.

For t = 100μ = 1.45 s, the estimate is √100 × 0.846 = 8.5 rows. The master equation for the number of completed rows gives a standard deviation of 8.455 and a mean of 99.86. The small offset from 100 is a correction of less than one row, which the long-time estimate leaves out. Among independent copies of the segment, the edge position thus has a standard deviation of 2.3 nm after a mean advance of about 28 nm. With the mean clock, all the copies stand at the same place.

Q: So I may trust the mean clock for the probability of finding a bare edge, since that is an average?

A: For the share of time in one long run, yes. It is 12.23/14.47 = 0.845 with either clock. For the probability at a given instant, no. Start many copies together on a bare edge. With the mean clock they stay in lockstep for ever. At 100.5 mean row times, each is 7.2 ms into its current row, still before the start event at 12.23 ms, so the bare-edge probability is 1. At 100.9 mean row times, each is 13.0 ms into the row and already filling, so the probability is 0. With the true clock it is 0.845 at both instants, because the random waits have spread the copies over the cycle.

Q: And the error bar on a long-run average? May I take it from the mean clock?

A: You may take it as the error bar of the mean-clock estimate, but not as the physical fluctuation. Let f_i be the measured quantity in state i and f̄ its long-run average. Over n jumps, compare the sums of (f_i − f̄)w and of (f_i − f̄)τ_i. Given the path, the first sum has the second as its mean, so the variances split as before. The true clock has the extra variance

n Σ_i π_i τ_i² (f_i − f̄)².

The n jumps take a time of about nC, and π_i τ_i/C = p_i. Per unit time, the extra variance of the integral of f − f̄ is therefore

Σ_i p_i τ_i (f_i − f̄)².

Stopping at a fixed time instead of a fixed number of jumps leaves this long-time growth rate unchanged. The jump number varies only by order √n, and the centred sum over that many jumps is of order n^(1/4), small beside √n. For the same run length, the mean clock thus estimates f̄ with no more noise than the true clock, and with less unless f is the same in every state. That is a good reason to use it for averages. The noise it removes is real if you want to predict the fluctuations of a sample.

Q: My edges can also lose atoms. Does that bring the scatter back?

A: Only the part due to different paths. Suppose first that a finished row stays complete. Let a unit detach from a partial row at r times the kink attachment rate, with r = exp(−0.3/0.08617) = 0.031 for an assumed driving force of 0.3 eV per kink unit. The lone first unit of a row is given the same detachment rate. The mean row time becomes 14.9 ms. The standard deviation is 12.6 ms with the true clock and 2.2 ms with the mean clock, which still misses 97% of the variance.

The 2.2 ms can be traced. Let h be the chance that a row of one unit is lost before it fills. For a long row, the next event is detachment with probability r/(1 + r) or attachment with probability 1/(1 + r). After an attachment, two units must be lost in turn, so

h = (r + h²)/(1 + r), or (h − 1)(h − r) = 0.

Growth is favoured, so h = r. The number of visits to the bare edge then follows the loop result with q = r. Its contribution to the mean-clock spread is

12.23 ms × √r/(1 − r) = 2.2 ms.

With these events and rates alone, your scatter would no longer be zero, but it would still be far too small. The 97% rests on the lone first unit leaving no faster than a kink unit. A lone unit has fewer neighbours and may leave faster. If its detachment barrier is 0.2 eV lower, the mean clock keeps about 25% of the variance, and if it is 0.4 eV lower, about 77%.

The answer changes if the end unit of the finished row can also detach at the same rate, 0.0308 × 8480 s⁻¹ ≈ 261 s⁻¹. That event competes with the start of a new row at 82 s⁻¹, so the edge loses and regains the unit about three times on average before a new row starts. The loop result, with q = 261/(261 + 82) = 0.76 and mean waits of 2.9 ms and 0.12 ms, gives a mean-clock spread of about 11 ms. Most of the variance then survives. The size of the error thus depends on which events compete with the slow start.

Q: How close is this model to a real MoS2 furnace?

A: Its 19 nm/s should not be compared with the speed of a whole flake. The segment is only 20 × 0.32 = 6.4 nm long, and the speed depends on that length as well as on the freely chosen barriers. An edge of ten micrometres has about 30 000 sites, and a single kink would need more than 3 s to fill it. The fixed edge length is also unrealistic, since the edges of a growing flake lengthen. With 40 sites and the same start rate, the mean row time rises to 16.8 ms and the relative spread falls from 0.85 to 0.73. A temperature 5 K higher shortens the mean row time by 12%. Starts elsewhere on the 20-site segment, with an assumed extra barrier of 0.6 eV at all other sites including the far end, number about 0.02 per wait. This number grows in proportion to the length: it is about 0.1 at 100 sites and about 1 at 1000 sites, so on longer edges such starts could not be neglected. If the far end started rows as readily as the near one, the mean row time would fall to 8.4 ms and the relative spread to 0.73. A leading tunnelling correction for an assumed barrier mode of 0.04 eV raises the rates by about 1%.

Precursor supply is less secure. At 10⁻³ Torr of single MoO3 units, a filling kink needs all the arrivals on about 9 nm². If only one arrival in a hundred were used, it would need about 900 nm², and supply could limit the filling. A start that needs several comparable slow steps, seldom undone, would also have a smaller relative spread than the single exponential wait assumed here. If every partial stage of the start is much more likely to fall back than to advance, the spread is again close to that of a single exponential wait. That case resembles the loop with q near 1, so if the code resolves the stages, the mean clock keeps nearly all of this variance.

Q: What should I change in my code?

A: For passage times, draw u uniformly between 0 and 1 and advance the clock by

Δt = −τ_i ln u.

The chance that Δt exceeds t is the chance that u is below exp(−t/τ_i), which is exp(−t/τ_i), as required. If you have already stored mean-clock runs, sum τ² along each path, average this sum over the runs, and add it to the variance of S. That repairs the variance, though not the full distribution.

Both remedies assume constant rates during each wait. In a temperature ramp the rates change while the system waits, and neither the separation of time from destination nor the equality of the averages is guaranteed. If the waits are not exponential, their variance need not be τ², and the variance formula must be derived afresh. If their mean also depends on the destination, S is no longer the mean of T for a given path. The numerical output below gives the main values used here.

Computed results

```
SIMULATED TESTS (model time units)
branched passage, mean, formula: 2.794
branched variance, true clock, formula: 6.876
branched variance, true clock, simulated: 6.897
branched variance, mean clock, formula: 6.133
branched variance, mean clock, simulated: 6.154
branched variance lost, formula: 0.7435
share of time in state 0, master equation: 0.4474
share of time in state 0, true clock: 0.4481
share of time in state 0, mean clock: 0.4484
EXAMPLE INPUTS
temperature: 1000 K
prefactor: 1e+13 1/s
barrier to start a row: 2.2 eV
barrier to add at the kink: 1.8 eV
sites in the row: 20
lattice spacing, rough: 0.32 nm
EXAMPLE RESULTS
thermal energy: 0.08617 eV
rate to start a row: 81.75 1/s
rate to add at the kink: 8480 1/s
mean wait to start: 12.23 ms
mean wait per kink step: 0.1179 ms
mean row time, both clocks: 14.47 ms
row-time variance, true clock: 149.9 ms^2
row-time std deviation, true clock: 12.24 ms
row-time std deviation, mean clock: 0.0000 ms
relative spread, true clock: 0.8459
relative spread for 20 equal steps: 0.2236
share of variance from the start step: 0.9982
chance of a row over twice the mean: 0.1128
row height: 0.2771 nm
growth speed: 19.15 nm/s
growth speed, converted: 191.5 angstrom/s
duration of 100 mean row times: 1.447 s
mean rows completed in that time: 99.86
std deviation of rows completed: 8.455
std deviation of edge position: 2.343 nm
long-run share of time with bare edge: 0.8452
bare-edge probability at 100.5 mean row times: true 0.8452, mean clock 1
bare-edge probability at 100.9 mean row times: true 0.8452, mean clock 0
NEGLECTED EFFECTS
driving force per unit: 0.3 eV
detachment/attachment rate ratio: 0.03077
with detachment: mean row time: 14.93 ms
with detachment: std dev, true clock: 12.64 ms
with detachment: std dev, mean clock: 2.243 ms
40 sites: mean row time: 16.83 ms
40 sites: relative spread: 0.7281
5 K hotter: change of mean row time: -11.61 %
tunnelling rate factor (0.04 eV mode): 1.009
other starts per wait (+0.6 eV): 0.01798
kink supply area at 0.001 Torr, full sticking: 9.161 nm^2
```
